# Oxide precipitates in silicon: how large is the error of the Laplace growth law?

## Setting and conventions

An SiO$_2$ precipitate grows in Czochralski silicon at 1320 K by taking up dissolved oxygen. All concentrations count oxygen atoms per volume: $c_M$ in the matrix far away, $c_I$ in the matrix at the interface, $c_P$ in the oxide. Two abbreviations are used throughout:

$$\Delta=c_M-c_I,\qquad \Omega=\frac{c_M-c_I}{c_P-c_I}.$$

The premises are:

- The precipitate is isolated in an infinite matrix and starts from radius $R=0$ at $t=0$, when the matrix is uniform at $c_M$.
- The diffusivity $D$, $c_I$ and $c_P$ are constant. Capillarity and interface reaction resistance are left out.
- The silicon lattice around the precipitate stays at rest.

The model uses assumed parameters: $D$ = 3 × 10⁻¹¹ cm$^2$/s, $c_M$ = 10¹⁸ cm$^{-3}$, $c_I$ = 2 × 10¹⁷ cm$^{-3}$ and $c_P$ = 4.5 × 10²² cm$^{-3}$. They give $\Omega$ = 1.78 × 10⁻⁵. The anneal lasts 36000 s.

The question is by what fraction the Laplace approximation, also called the invariant-field approximation, underestimates the radius. With $R_L$ the Laplace radius and $R$ the radius from the full diffusion equation, this fraction is

$$\delta=\frac{R-R_L}{R}.$$

## A wrong attempt

**The following argument is wrong, and so is its answer.**

**W1.** Drop $\partial c/\partial t$ from the diffusion equation. The spherical solution with $c=c_I$ at $r=R$ and $c\to c_M$ far away is

$$c=c_M-\Delta\,\frac{R}{r}.$$

**W2.** The oxygen balance at the interface, $(c_P-c_I)\,dR/dt=D\,\partial c/\partial r$, gives

$$\frac{dR}{dt}=\frac{\Omega D}{R},\qquad R_L^2=2\Omega Dt.$$

**W3.** Diffusion over a distance $R$ takes a time of order $R^2/D$. At the speed $\Omega D/R$ the interface advances by $\Omega R$ in that time, which is the fraction $\Omega$ of the radius.

**W4.** The whole field therefore lags behind its steady form by a fraction of order $\Omega$, and the growth rate and the radius are in error by the same order.

**W5.** With a prefactor of one, $\delta\approx\Omega$ = 1.78 × 10⁻⁵. The Laplace radius of 62.0 nm would be short by 0.00110 nm.

## The symptom: the oxygen budget does not close

The oxygen that the precipitate holds in excess of the original matrix must be missing from the matrix outside. The excess is

$$\frac{4\pi}{3}R^3\,(c_P-c_M).$$

The field of W1 is missing, between $R$ and an outer radius $L$,

$$\int_R^L \Delta\,\frac{R}{r}\,4\pi r^2\,dr=2\pi\Delta R\,(L^2-R^2).$$

This grows without bound as $L$ increases. The two amounts are equal at a finite radius. Since $(c_P-c_M)/\Delta=(1-\Omega)/\Omega$, that radius obeys

$$\frac{L^2}{R^2}=1+\frac{2(1-\Omega)}{3\Omega}.$$

Beyond $L$ the Laplace field has given up more oxygen than the precipitate has received. In the present model $L$ is 1.20 × 10⁴ nm, or 194 precipitate radii.

Inserting $R^2=2\Omega Dt$ shows what is special about this distance:

$$\frac{L^2}{D}=\left(\frac43+\frac{2\Omega}{3}\right)t.$$

The diffusion time over $L$ is longer than the entire anneal, so the field cannot have become steady there.

The budget also yields an estimate of the damage. Let the steady field reach $c_M$ at $L$ instead of at infinity. The gradient at the interface then becomes

$$\frac{\Delta}{R\,(1-R/L)}.$$

For small $\Omega$, $R/L\approx\sqrt{3\Omega/2}$. The growth rate at given $R$ rises by this fraction. Because $R^2$ is proportional to the rate factor, the radius rises by half of it, $\sqrt{3\Omega/8}$. The estimate is of order $\sqrt\Omega$, in conflict with W5.

## The faulty line

The faulty line is **W4**. W3 compares times over the distance $R$, and it supports a statement about the field within a few radii of the interface. W4 extends that statement to the whole field. The Laplace solution takes its boundary value $c_M$ from infinity, across the region $r\sim\sqrt{Dt}$ in which $\partial c/\partial t$ may not be dropped. The ratio of the two lengths, $R_L/\sqrt{Dt}=\sqrt{2\Omega}$, brings in the square root.

## The mended derivation

### Sphere

Keep $\partial c/\partial t$ and set

$$s=\frac{r}{2\sqrt{Dt}},\qquad R=2p\sqrt{Dt},$$

with constant $p$. The diffusion equation becomes

$$\frac{d^2c}{ds^2}+\left(2s+\frac2s\right)\frac{dc}{ds}=0,\qquad \frac{dc}{ds}=A\,\frac{e^{-s^2}}{s^2}.$$

Integration from $s$ to infinity gives

$$c_M-c=A\,g(s),\qquad g(s)=\frac{e^{-s^2}}{s}-\sqrt\pi\,\operatorname{erfc}s .$$

The condition $c=c_I$ at $s=p$ fixes $A=\Delta/g(p)$. The interface balance reads

$$(c_P-c_I)\,p\sqrt{\frac Dt}=\frac{D}{2\sqrt{Dt}}\,A\,\frac{e^{-p^2}}{p^2}.$$

Solving for $\Omega$ gives $\Omega=2p^3e^{p^2}g(p)$, or

$$\boxed{\;\Omega=2p^2\left[1-\sqrt\pi\,p\,e^{p^2}\operatorname{erfc}p\right]\;}$$

This field satisfies the oxygen budget that the Laplace field violates.

The Laplace law corresponds to the bracket being one, $p_L=\sqrt{\Omega/2}$. For small $p$ the bracket is $1-\sqrt\pi\,p$ to first order, so

$$p\approx\sqrt{\frac\Omega2}\left(1+\frac{\sqrt\pi}{2}\,p\right)\approx\sqrt{\frac\Omega2}\left(1+\sqrt{\frac{\pi\Omega}{8}}\right).$$

To leading order, therefore,

$$\boxed{\;\delta=\sqrt{\frac{\pi\Omega}{8}}\;}$$

This is the fraction by which the **radius** is low. The square $R_L^2$ is low by twice that fraction.

The solution also shows what is right in W3. For $s\ll1$, $g(s)\approx1/s-\sqrt\pi$. Near the precipitate the field is thus still a constant plus a term in $1/r$, which solves the Laplace equation. Its constant is not $c_M$, however, but to first order in $p$

$$c_M+\sqrt\pi\,p\,\Delta .$$

The precipitate grows as if the distant matrix were richer in oxygen by this amount.

### The invariant-size approximation

A second approximation keeps $\partial c/\partial t$ but holds the sphere at fixed radius $R$ while the field develops:

$$c_M-c=\Delta\,\frac Rr\,\operatorname{erfc}\frac{r-R}{2\sqrt{Dt}} .$$

Its gradient at the interface is $\Delta\,(1/R+1/\sqrt{\pi Dt})$. Inserting this in the interface balance and then letting $R$ grow gives

$$\frac{dR}{dt}=\Omega D\left(\frac1R+\frac1{\sqrt{\pi Dt}}\right).$$

With $R=2p_S\sqrt{Dt}$ this becomes $p_S^2-\Omega p_S/\sqrt\pi-\Omega/2=0$, whose positive root is

$$p_S=\frac{\Omega}{2\sqrt\pi}+\sqrt{\frac{\Omega^2}{4\pi}+\frac\Omega2}\approx\sqrt{\frac\Omega2}\left(1+\sqrt{\frac{\Omega}{2\pi}}\right).$$

The correction has the right order, but its coefficient is too small:

$$\frac{\sqrt{\Omega/(2\pi)}}{\sqrt{\pi\Omega/8}}=\frac2\pi .$$

To leading order the invariant-size approximation recovers the fraction $2/\pi$ of the missing radius. The remainder is lost because the field was computed around a sphere that had its present size from the start.

### Cylinder

For a long straight rod of radius $R=2p\sqrt{Dt}$ the same steps give $dc/ds=A\,e^{-s^2}/s$ and

$$c_M-c=\frac A2\,E_1(s^2),\qquad E_1(x)=\int_x^\infty\frac{e^{-u}}{u}\,du .$$

The interface balance gives $c_P-c_I=A\,e^{-p^2}/(2p^2)$, hence

$$\boxed{\;\Omega=p^2e^{p^2}E_1(p^2)\;}$$

The steady cylindrical field is a constant plus a multiple of $\ln r$. It cannot approach $c_M$ at infinity while feeding the rod. The invariant-field approximation therefore gives no growth law for the cylinder unless an outer radius is imposed. For small $p$,

$$\Omega\approx p^2\left[\ln\frac1{p^2}-\gamma\right],$$

with $\gamma$ Euler's constant. The logarithm takes the place of the constant factor 2 in the spherical law $\Omega\approx2p^2$.

## Size of the error in the setting

For $\Omega$ = 1.78 × 10⁻⁵ and an anneal of 36000 s, the growth laws above give these model radii:

| Method | Radius (nm) |
|---|---|
| Sphere, invariant field | 61.968 |
| Sphere, invariant size | 62.072 |
| Sphere, full solution | 62.132 |
| Rod, full solution | 24.382 |

The Laplace radius is short by 0.164 nm, a fraction $\delta$ = 0.00264. The leading-order formula gives 0.00264. The wrong attempt claimed 1.78 × 10⁻⁵, which is too small by a factor of 149.

The same error can be read as a time. To reach the radius of the full solution, the Laplace law asks for an anneal longer by 191 s. The slip would put this excess at $2\Omega t$ = 1.28 s.

The next table varies $\Omega$. Its first column is also the wrong estimate of $\delta$. The last column is the part of the missing radius that the invariant-size approximation recovers, to be compared with $2/\pi$ = 0.637.

| $\Omega$ | $\sqrt{\pi\Omega/8}$ | $\delta$, full solution | Recovered part |
|---|---|---|---|
| 1.78 × 10⁻⁵ | 0.00264 | 0.00264 | 0.635 |
| 0.0001 | 0.00627 | 0.00628 | 0.633 |
| 0.01 | 0.0627 | 0.0636 | 0.599 |
| 0.1 | 0.198 | 0.209 | 0.508 |

Between the second and third rows $\Omega$ rises by a factor of 100, while $\delta$ rises by a factor of 10.1. This is the signature of a square root.

The order matters when a tolerance is set. If the radius may be low by at most a fraction $f$, the leading-order result requires

$$\Omega\le\frac{8f^2}{\pi}.$$

For $f$ = 0.01 the limit is $\Omega$ = 2.55 × 10⁻⁴. The slip would admit $\Omega=f$, where the radius is in fact low by the fraction 0.0636. Under the stated premises and for small $\Omega$, the mended growth law of the sphere is

$$R\approx\sqrt{2\Omega Dt}\left(1+\sqrt{\frac{\pi\Omega}{8}}\right).$$